# Critical area for a 1/x³ defect size law

Parallel metal lines of width $w$ are separated by spaces of width $s$, so the pattern repeats with the pitch $p=w+s$. How much of this layout is vulnerable to a spot defect of random size? The problems below build the answer in steps. Cover each solution until you have committed yourself to a prediction.

**Conventions**

- A defect is a circular disc of diameter $x$. Its centre is uniformly distributed over the layout, independently of its size.
- A disc of extra metal conducts and joins all lines it overlaps. A *short* is a joining of two or more lines.
- A disc of missing metal removes all metal beneath it. An *open* is a line cut through.
- The array is treated as periodic and endless. $A$ is the area of the part considered, and line ends and array borders are left out.
- The critical area $A_c(x)$ is the area in which the centre of a disc of diameter $x$ must lie to cause the fault. The mean critical area $\bar A$ is the average of $A_c(x)$ over the sizes of all defects of that kind.

## Problem 1: Read the size law

Above a size $x_0$, the probability density of the diameter is

$$f(x)=\frac{x_0^2}{x^3},\qquad x>x_0 .$$

(a) What fraction of the defects lies above $x_0$?
(b) What fraction $Q(x)$ is larger than a given $x\ge x_0$?

**Predict first.** If you double the size $x$ in question (b), does the fraction fall to a half, a quarter or an eighth?

### Solution

Integrate the density from $x$ upward:

$$Q(x)=\int_x^\infty\frac{x_0^2}{t^3}\,dt=\frac{x_0^2}{2x^2}.$$

Setting $x=x_0$ gives $Q(x_0)=\tfrac12$. Half of the defects are larger than $x_0$, and since the total probability is 1, the other half lies below $x_0$.

Doubling $x$ reduces $Q$ to a quarter. The density itself falls to an eighth, but the integration raises the power of $x$ by one.

## Problem 2: One space and one disc

Take a single space between two lines. Let $y$ be the distance of the disc centre from the middle of the space, measured across the lines and counted with its sign. For which $y$ does a disc of extra metal bridge the space?

**Predict first.** A disc with $x=s$ just fits between the lines. If its diameter grows by a small amount $\delta$, how wide is the band of dangerous centre positions: $\delta/2$, $\delta$ or $2\delta$?

### Solution

The edges of the space lie at $-s/2$ and $+s/2$. Across the lines, the disc extends from $y-x/2$ to $y+x/2$. To bridge the space it must pass both edges:

$$y+\frac x2>\frac s2,\qquad y-\frac x2<-\frac s2 .$$

The first condition gives $y>-(x-s)/2$, the second $y<(x-s)/2$. Together they read

$$|y|<\frac{x-s}{2}.$$

For $x\le s$ no position satisfies this. For $x>s$ the dangerous centres form a band of width $x-s$ along the middle of the space. The answer to the prediction is therefore $\delta$: the band grows by $\delta/2$ on each side.

## Problem 3: The whole array

Now repeat the band in every space of the array. Find the fraction $A_c(x)/A$ for shorts at every diameter.

**Predict first.** The bands widen as $x$ grows. At what diameter do neighbouring bands meet, and what happens to the critical area after that?

### Solution

A disc that joins two lines must span at least one complete space, because at least one space lies between any two lines. The dangerous region is therefore the union of the bands from Problem 2.

The middles of neighbouring bands are one pitch apart. As long as the band width $x-s$ is less than $p$, the bands are separate and cover the fraction $(x-s)/p$ of the area. They meet when

$$x-s=p=w+s\quad\Longrightarrow\quad x=2s+w .$$

Beyond this diameter they overlap, and each point of the array is dangerous. Overlapping area must be counted once, so the fraction stays at 1:

$$\frac{A_c(x)}{A}=\begin{cases}0, & x\le s,\\[4pt] \dfrac{x-s}{w+s}, & s<x<2s+w,\\[8pt] 1, & x\ge 2s+w.\end{cases}$$

The upper limit can be checked directly. The safest place for the centre is the middle of a line. From there the disc must cross half the line and one space to reach a neighbour, which takes a radius of $w/2+s$ and hence a diameter of $w+2s$.

## Problem 4: Average over the sizes

Assume $x_0<s$. Combine the density of Problem 1 with the fraction of Problem 3 to obtain the mean critical area for shorts, $\bar A_{\text{short}}$.

**Predict first.** Half of the defects are smaller than $x_0$, and their distribution has not been specified. Does the answer depend on it?

### Solution

It does not. Since $x_0<s$, each defect below $x_0$ is too small to bridge a space and contributes zero. These defects still count in the average, which is why the density is not rescaled to make the upper half integrate to 1.

Write $L=2s+w$, so that $L-s=w+s=p$. Two ranges contribute:

$$\frac{\bar A_{\text{short}}}{A}=\frac{x_0^2}{p}\int_s^{L}\frac{x-s}{x^3}\,dx+x_0^2\int_L^\infty\frac{dx}{x^3}.$$

For the first integral,

$$\int_s^L\left(\frac1{x^2}-\frac{s}{x^3}\right)dx=\frac1{2s}-\frac1L+\frac{s}{2L^2}=\frac{(L-s)^2}{2sL^2}=\frac{p^2}{2sL^2}.$$

The second integral equals $1/(2L^2)$. Pause here and add the two terms yourself. What cancels?

$$\frac{\bar A_{\text{short}}}{A}=\frac{x_0^2}{2L^2}\left(\frac ps+1\right)=\frac{x_0^2}{2L^2}\,\frac{p+s}{s}.$$

Since $p+s=L$, one factor $L$ cancels:

$$\boxed{\;\bar A_{\text{short}}=\frac{A\,x_0^2}{2s\,(2s+w)}\;}\qquad (x_0<s).$$

The two terms also show who does the damage. Discs larger than $L$ supply the share $s/L=s/(2s+w)$ of the mean critical area.

## Problem 5: Check it in the opposite order

Problem 4 fixed the size and looked for dangerous positions. Now fix the position and look for dangerous sizes. Does the same result follow?

**Predict first.** A centre lies at distance $y\ge 0$ from the middle of the nearest space. What is the smallest diameter that causes a short there?

### Solution

Problem 2 requires $y<(x-s)/2$, so the disc must be larger than $s+2y$. The nearest space sets the lowest threshold. By Problem 1, a defect centred there causes a short with probability

$$Q(s+2y)=\frac{x_0^2}{2(s+2y)^2}.$$

The distance to the nearest space middle is uniformly distributed between 0 and $p/2$. Averaging gives

$$\frac{\bar A_{\text{short}}}{A}=\frac2p\int_0^{p/2}\frac{x_0^2}{2(s+2y)^2}\,dy=\frac{x_0^2}{2p}\left(\frac1s-\frac1{s+p}\right)=\frac{x_0^2}{2s(s+p)}.$$

With $s+p=2s+w$ this is the boxed result. The saturation never had to be imposed, because each position was counted once from the start.

## Problem 6: What if the saturation is forgotten?

Suppose someone uses the fraction $(x-s)/p$ for all $x>s$, even where it exceeds 1. By what factor is the mean critical area wrong?

**Predict first.** The false fraction grows without limit. Does the average diverge?

### Solution

It remains finite, because the density falls as $1/x^3$ while the false fraction grows as $x$:

$$\frac{x_0^2}{p}\int_s^\infty\frac{x-s}{x^3}\,dx=\frac{x_0^2}{p}\left(\frac1s-\frac1{2s}\right)=\frac{x_0^2}{2s(w+s)}.$$

Divided by the correct result, this gives

$$\frac{2s+w}{w+s}=1+\frac{s}{w+s}.$$

The error factor lies between 1 and 2. It approaches 2 when the spaces are much wider than the lines.

## Problem 7: Turn to the opens

Discs of missing metal follow the same size law with the same $x_0$, and now $x_0<w$. Find their mean critical area $\bar A_{\text{open}}$.

**Predict first.** Can you reach the answer without a new integral?

### Solution

A disc cuts a line if it extends past both edges of that line: its diameter perpendicular to the line then removes the metal across the full width. If the disc fails to pass one edge, a continuous strip of metal remains along that edge.

This is the condition of Problem 2, with the line in the role of the space. The dangerous band has width $x-w$, runs along the middle of each line, and repeats with the same pitch $p$. The bands meet at $x=2w+s$. Each step of Problem 4 therefore carries over with $w$ and $s$ exchanged:

$$\boxed{\;\bar A_{\text{open}}=\frac{A\,x_0^2}{2w\,(2w+s)}\;}\qquad (x_0<w).$$

Which fault has the larger mean critical area? Compare the denominators:

$$s(2s+w)-w(2w+s)=2\,(s^2-w^2).$$

If the lines are narrower than the spaces, the difference is positive and opens have the larger critical area. If the spaces are narrower, shorts do.

## Problem 8: From area to survival

Let the defect centres of each kind form a Poisson process with $D$ defects per unit area, the same $D$ for extra and for missing metal. $D$ counts defects of all sizes, including those below $x_0$. The two kinds are independent. What is the probability $Y$ that the array has neither a short nor an open?

**Predict first.** Should $D$ be multiplied by $A$ or by $\bar A$?

### Solution

Consider one kind. The number $N$ of its defects on the area $A$ has a Poisson distribution with mean $m=DA$. Each defect causes its fault with probability $q=\bar A/A$. All $N$ are harmless with probability $(1-q)^N$, and averaging over $N$ gives

$$\sum_{N=0}^{\infty}e^{-m}\frac{m^N}{N!}(1-q)^N=e^{-m}e^{m(1-q)}=e^{-mq}=e^{-D\bar A}.$$

The mean critical area is thus the area that belongs with $D$. Independence allows the two probabilities to be multiplied:

$$Y=e^{-\lambda},\qquad \lambda=D\left(\bar A_{\text{short}}+\bar A_{\text{open}}\right).$$

Here $\lambda$ is the expected number of fault-causing defects.

## Problem 9: Aluminium wiring

An array of Al wiring has lines of width $w=$ 0.5 µm and spaces of $s=$ 0.7 µm. For a model of its defects, assume $x_0=$ 0.2 µm, an array area $A=$ 0.5 cm² and a density $D=$ 2 per cm² for each kind of defect.

(a) Find both mean critical areas.
(b) Find $\lambda$ and $Y$.
(c) Keep the pitch fixed. Which division into line and space minimises $\lambda$, and what is gained?

**Predict first.** Which fault leads in this layout? And should the lines become wider or narrower?

### Solution

**(a)** The assumed $x_0$ is smaller than both $w$ and $s$, so both boxed formulas apply.

| Quantity | Shorts | Opens |
|---|---|---|
| Smallest harmful diameter (µm) | 0.7 | 0.5 |
| Diameter at saturation (µm) | 1.90 | 1.70 |
| $\bar A/A$ (percent) | 1.50 | 2.35 |
| $\bar A$ (mm²) | 0.752 | 1.18 |

Opens lead, as Problem 7 requires for lines narrower than the spaces. The ratio of the two mean critical areas,

$$\frac{\bar A_{\text{open}}}{\bar A_{\text{short}}}=\frac{s(2s+w)}{w(2w+s)},$$

is 1.56. It does not contain the assumed $x_0$ or $A$, though it does rest on the size law and on both kinds sharing the same $x_0$.

**(b)** The expected number of fault-causing defects is $\lambda=$ 0.0386, and the model array is free of shorts and opens with probability $Y=$ 0.962.

**(c)** Since $2s+w=p+s$ and $2w+s=p+w$, the sum can be written with a single function:

$$\lambda=\frac{DA\,x_0^2}{2}\,\bigl[g(s)+g(w)\bigr],\qquad g(u)=\frac1{u(p+u)}=\frac1p\left(\frac1u-\frac1{p+u}\right).$$

Its second derivative is

$$g''(u)=\frac2p\left(\frac1{u^3}-\frac1{(p+u)^3}\right)>0,$$

so $g$ is convex. For a fixed sum $s+w=p$, convexity gives $g(s)+g(w)\ge 2g(p/2)$, with equality at $s=w=p/2$. The minimum is

$$\lambda_{\min}=DA\,x_0^2\,g\!\left(\frac p2\right)=\frac{4\,DA\,x_0^2}{3p^2}.$$

For this wiring, lines and spaces should both be 0.600 µm wide, so the lines become wider. The expected number of fault-causing defects then falls to 0.0370, a reduction of 3.97 percent. Shorts become more frequent in the new layout, but the decrease in opens outweighs them.